# Why the low-energy inelastic mean free path follows no universal curve: test program

```python
"""
Result under test: the low-energy inelastic mean free path (IMFP) depends on
the final states open to two electrons and one hole. The law IMFP = K/E^2 is
the limit for a gapless metal with smooth density of states (DOS), such as
the free-electron gas; a gap or DOS structure changes the law.

Symbols: E    energy above the Fermi level (metal) or conduction edge (insulator)
         K    limit of IMFP*E^2 in the electron gas
         g(E) final-state integral, DOS(E1)*DOS(E2)*DOS(-h), E1+E2+h = E
         q, w momentum and energy transfer; kF, EF Fermi momentum and energy
The electron gas is in atomic units, the DOS models are in eV.
The DOS models keep the matrix element and the electron velocity fixed at the
gas's low-energy values. In a real material screening changes with the DOS
too, so the model rates show the effect of the final-state count alone.
Exchange, phonons, excitons and elastic scattering are left out.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9

# ---------------- free-electron gas ----------------
r_s = 2.0
kF = (9 * np.pi / 4) ** (1 / 3) / r_s
EF = kF**2 / 2
plasmon = np.sqrt(3 / r_s**3)


def lindhard(q, z):
    """Dielectric function at complex frequency z in the upper half plane."""
    def part(a):
        return (kF**2 - a**2) * np.log((a + kF) / (a - kF)) + 2 * a * kF
    return 1 - (part(z / q - q / 2) - part(z / q + q / 2)) / (np.pi * q**3)


def lindhard_by_definition(q, z, n=80):
    """Sum over the filled Fermi sphere in spherical coordinates."""
    x, wt = np.polynomial.legendre.leggauss(n)
    p, wp = kF * (x + 1) / 2, kF * wt / 2
    delta = p[:, None] * q * x[None, :] + q**2 / 2
    terms = 1 / (z - delta) - 1 / (z + delta)
    chi = np.sum(wp[:, None] * wt[None, :] * p[:, None]**2 * terms)
    chi *= 2 * 2 * np.pi / (2 * np.pi)**3
    return 1 - 4 * np.pi / q**2 * chi


z_test = 0.3 + 0.2j
assert abs(lindhard(0.7, z_test) - lindhard_by_definition(0.7, z_test)) < 1e-8
small_w = 1e-3
assert abs(lindhard(0.8, small_w + 1e-12j).imag
           / (2 * small_w / 0.8**3) - 1) < 1e-5

NODES, WEIGHTS = np.polynomial.legendre.leggauss(80)


def gas_imfp(E):
    """IMFP from the loss function, for E below EF and plasmon onset."""
    assert E < min(EF, plasmon)
    total = 0.0
    for x, wt in zip(NODES, WEIGHTS):
        w = E * (x + 1) / 2
        outer = np.sqrt(kF**2 + 2 * w)
        inner = np.sqrt(kF**2 - 2 * w)
        edges = [outer - kF, kF - inner, kF + inner, kF + outer]
        loss = 0.0
        for lo, hi in zip(edges[:-1], edges[1:]):
            q = lo + (hi - lo) * (NODES + 1) / 2
            f = (-1 / lindhard(q, w + 1e-12j)).imag / q
            loss += (hi - lo) / 2 * np.sum(WEIGHTS * f)
        total += E / 2 * wt * loss
    return np.pi * (EF + E) / total


def collision_imfp(E, n, rng):
    """IMFP by sampling two-body collisions; returns value, relative error."""
    k = np.sqrt(2 * (EF + E))
    kvec = np.array([0.0, 0.0, k])
    p = rng.normal(size=(n, 3))
    p *= (kF * rng.random(n)**(1 / 3) / np.linalg.norm(p, axis=1))[:, None]
    direction = rng.normal(size=(n, 3))
    direction /= np.linalg.norm(direction, axis=1)[:, None]
    rel = np.linalg.norm(kvec - p, axis=1) / 2
    k1 = (kvec + p) / 2 + rel[:, None] * direction
    k2 = kvec + p - k1
    ok = (np.sum(k1**2, axis=1) > kF**2) & (np.sum(k2**2, axis=1) > kF**2)
    q = np.linalg.norm(kvec - k1[ok], axis=1)
    w = (k**2 - np.sum(k1[ok]**2, axis=1)) / 2
    weight = np.zeros(n)
    potential = 4 * np.pi / q**2 / np.abs(lindhard(q, w + 1e-12j))
    weight[ok] = rel[ok] / 2 * potential**2
    sphere = 4 * np.pi * kF**3 / 3
    factor = 2 * 2 * np.pi * sphere * 4 * np.pi / (2 * np.pi)**6
    rate = factor * weight.mean()
    rel_error = weight.std() / np.sqrt(n) / weight.mean()
    return k / rate, rel_error


def static_integrand(q):
    x = q / (2 * kF)
    F = 0.5 + (1 - x**2) / (4 * x) * np.log((1 + x) / (1 - x))
    return 1 / (q**2 + 4 * kF / np.pi * F)**2


I_static = quad(static_integrand, 0, 2 * kF)[0]
K_au = np.pi * EF / I_static
K = K_au * BOHR_NM * HARTREE_EV**2

E_low = 0.002 * EF
low_ratio = gas_imfp(E_low) * E_low**2 / K_au
low_exponent = np.log(gas_imfp(E_low / 2) / gas_imfp(E_low)) / np.log(2)
assert abs(low_ratio - 1) < 0.01
assert abs(low_exponent - 2) < 0.02

rng = np.random.default_rng(7)
mc_rows = []
for E_ev in (4.0, 8.0):
    E = E_ev / HARTREE_EV
    sampled, err = collision_imfp(E, 1000000, rng)
    integral = gas_imfp(E)
    # statistical noise of the sampling sets the tolerance
    assert err < 0.01
    assert abs(integral / sampled - 1) < 4 * err + 1e-3
    mc_rows.append((E_ev, sampled * BOHR_NM, 100 * err))

# ---------------- models defined by their DOS ----------------
STEP = 0.01
MID = (np.arange(1200) + 0.5) * STEP


def final_states(dos):
    """Return g(E) by summing all triples on an energy grid."""
    empty, filled = dos(MID), dos(-MID)
    conv = np.convolve(np.convolve(empty, empty)[:1200], filled)[:1200]
    energies = (np.arange(1200) + 1.5) * STEP
    return lambda E: float(np.interp(E, energies, conv * STEP**2))


def step_formula(E, empty, filled):
    """Closed g(E) for DOS built from steps (edge energy, height)."""
    return sum(a * b * c * max(E - s - t - u, 0.0)**2 / 2
               for s, a in empty for t, b in empty for u, c in filled)


gap = 6.0
r_d = 1.0
depth, bottom = 2.0, 10.0
d_top, d_low = 3.0, 5.0


def dos_flat(e):
    return np.ones_like(e)


def dos_gap(e):
    return np.where((e > 0) | (e < -gap), 1.0, 0.0)


def dos_filled_d(e):
    return 1 + r_d * ((e < -depth) & (e > -bottom))


def dos_open_d(e):
    return 1 + r_d * ((e < d_top) & (e > -d_low))


models = {
    "flat metal": (dos_flat, [(0, 1)], [(0, 1)]),
    "gap": (dos_gap, [(0, 1)], [(gap, 1)]),
    "filled d": (dos_filled_d, [(0, 1)],
                 [(0, 1), (depth, r_d), (bottom, -r_d)]),
    "open d": (dos_open_d, [(0, 1 + r_d), (d_top, -r_d)],
               [(0, 1 + r_d), (d_low, -r_d)]),
}
g_num = {}
for name, (dos, empty, filled) in models.items():
    g_num[name] = final_states(dos)
    for E in (1.0, 2.5, 4.0, 7.0, 8.0, 11.0):
        exact = step_formula(E, empty, filled)
        assert abs(g_num[name](E) - exact) < 1e-3 * max(exact, 1.0)


def model_imfp(name, E):
    g = g_num[name](E)
    return K / (2 * g) if g > 0 else np.inf


def exponent(name, E, d=0.05):
    return (np.log(model_imfp(name, E - d) / model_imfp(name, E + d))
            / np.log((E + d) / (E - d)))


assert abs(exponent("flat metal", 8.0) - 2) < 1e-3
assert abs(exponent("gap", 8.0) - 2 * 8 / (8 - gap)) < 0.02
open_ratio = g_num["open d"](2.0) / g_num["flat metal"](2.0)
assert abs(open_ratio - (1 + r_d)**3) < 1e-3


# parabolic band edges: square-root DOS on both sides of the gap
def dos_parabolic(e):
    return np.sqrt(np.where(e > 0, e, np.maximum(-e - gap, 0)))


g_par = final_states(dos_parabolic)
for x in (1.0, 2.0, 4.0):
    assert abs(g_par(gap + x) / (2 * np.pi / 105 * x**3.5) - 1) < 5e-3
growth_par = g_par(gap + 4) / g_par(gap + 2)
growth_flat = g_num["gap"](gap + 4) / g_num["gap"](gap + 2)


# threshold for parabolic bands when momentum is conserved without
# reciprocal-lattice transfer (which can lower it), by direct minimization
def threshold(mc, mv):
    def surplus(E):
        total = np.array([np.sqrt(2 * mc * E), 0.0, 0.0])

        def final_energy(v):
            hole = total - v[:3] - v[3:]
            return gap + v @ v / (2 * mc) + hole @ hole / (2 * mv)
        return E - minimize(final_energy, np.full(6, 0.1)).fun
    return brentq(surplus, gap, 3 * gap)


thresholds = []
for mc, mv in ((1.0, 1.0), (1.0, 3.0)):
    found = threshold(mc, mv)
    assert abs(found - gap * (2 * mc + mv) / (mc + mv)) < 1e-4
    thresholds.append((mv / mc, found))

# exponent seen against kinetic energy above the vacuum level
phi, E_kin, dk = 4.0, 4.0, 0.05
vac_exponent = (np.log(model_imfp("flat metal", E_kin - dk + phi)
                       / model_imfp("flat metal", E_kin + dk + phi))
                / np.log((E_kin + dk) / (E_kin - dk)))
assert abs(vac_exponent - 2 * E_kin / (E_kin + phi)) < 2e-3

# ---------------- printed numbers ----------------
print(f"electron gas: r_s = {r_s:.1f} bohr")
print(f"Fermi momentum kF = {kF:.4f} 1/bohr")
print(f"Fermi energy EF = {EF * HARTREE_EV:.3f} eV")
print(f"plasmon energy at q=0 = {plasmon * HARTREE_EV:.3f} eV")
print(f"static integral I = {I_static:.4f} bohr^3")
print(f"K = limit of IMFP*E^2 = {K:.2f} nm eV^2")
print(f"at E/EF = {E_low / EF:.3f}: IMFP*E^2/K = {low_ratio:.4f}")
print(f"exponent between E/EF = 0.001 and 0.002: {low_exponent:.4f}")
print("electron gas: E (eV), IMFP (nm), K/E^2 (nm), exponent")
for E_ev in (0.5, 1.0, 2.0, 4.0, 8.0):
    E = E_ev / HARTREE_EV
    lam = gas_imfp(E) * BOHR_NM
    slope = np.log(gas_imfp(0.98 * E) / gas_imfp(1.02 * E)) \
        / np.log(1.02 / 0.98)
    print(f"  {E_ev:.1f}  {lam:.3f}  {K / E_ev**2:.3f}  {slope:.3f}")
print("collision sampling: E (eV), IMFP (nm), std. error (%)")
for E_ev, lam, err in mc_rows:
    print(f"  {E_ev:.1f}  {lam:.3f}  {err:.2f}")
print(f"model gap = {gap:.1f} eV; d/background DOS r = {r_d:.1f}")
print(f"filled d band: {-bottom:.1f} to {-depth:.1f} eV")
print(f"open d band: {-d_low:.1f} to {d_top:.1f} eV")
print("model IMFP (nm) at E = 2, 4, 7, 8 eV")
for name in models:
    row = "  ".join(f"{model_imfp(name, E):.3f}" for E in (2., 4., 7., 8.))
    print(f"  {name}: {row}")
print("rate relative to flat metal at E = 2, 4, 7, 8 eV")
for name in models:
    row = "  ".join(f"{g_num[name](E) / g_num['flat metal'](E):.4f}"
                    for E in (2., 4., 7., 8.))
    print(f"  {name}: {row}")
print("local exponent at E = 8 eV")
for name in models:
    print(f"  {name}: {exponent(name, 8.0):.3f}")
print("rate growth from 2 to 4 eV above the gap threshold")
print(f"  flat bands: {growth_flat:.3f}; parabolic: {growth_par:.3f}")
print("momentum-conserving threshold: m_v/m_c, energy (eV)")
for ratio, found in thresholds:
    print(f"  {ratio:.1f}  {found:.3f}")
print(f"work function {phi:.1f} eV, kinetic energy {E_kin:.1f} eV:")
print(f"  flat-metal exponent against kinetic energy {vac_exponent:.3f}")
print("no test failed")
```

It prints:

```
electron gas: r_s = 2.0 bohr
Fermi momentum kF = 0.9596 1/bohr
Fermi energy EF = 12.528 eV
plasmon energy at q=0 = 16.664 eV
static integral I = 0.5789 bohr^3
K = limit of IMFP*E^2 = 97.90 nm eV^2
at E/EF = 0.002: IMFP*E^2/K = 1.0031
exponent between E/EF = 0.001 and 0.002: 1.9977
electron gas: E (eV), IMFP (nm), K/E^2 (nm), exponent
  0.5  416.436  391.595  1.940
  1.0  110.494  97.899  1.883
  2.0  30.945  24.475  1.780
  4.0  9.522  6.119  1.608
  8.0  3.375  1.530  1.387
collision sampling: E (eV), IMFP (nm), std. error (%)
  4.0  9.558  0.55
  8.0  3.371  0.29
model gap = 6.0 eV; d/background DOS r = 1.0
filled d band: -10.0 to -2.0 eV
open d band: -5.0 to 3.0 eV
model IMFP (nm) at E = 2, 4, 7, 8 eV
  flat metal: 24.475  6.119  1.998  1.530
  gap: inf  inf  97.899  24.475
  filled d: 24.475  4.895  1.323  0.979
  open d: 3.059  0.816  0.392  0.345
rate relative to flat metal at E = 2, 4, 7, 8 eV
  flat metal: 1.0000  1.0000  1.0000  1.0000
  gap: 0.0000  0.0000  0.0204  0.0625
  filled d: 1.0000  1.2500  1.5102  1.5625
  open d: 8.0000  7.5000  5.1020  4.4375
local exponent at E = 8 eV
  flat metal: 2.000
  gap: 8.002
  filled d: 2.240
  open d: 0.904
rate growth from 2 to 4 eV above the gap threshold
  flat bands: 4.000; parabolic: 11.310
momentum-conserving threshold: m_v/m_c, energy (eV)
  1.0  9.000
  3.0  7.500
work function 4.0 eV, kinetic energy 4.0 eV:
  flat-metal exponent against kinetic energy 1.000
no test failed
```
